# Carbon Self-Compensation in GaN: When Gallium-Site Donors Offset Nitrogen-Site Acceptors

## Definitions and conventions

Carbon on a nitrogen site, C$_N$, has one valence electron fewer than nitrogen and is an acceptor. Its neutral and negative states exchange stability at a level $\alpha$ above the valence-band edge. Carbon on a gallium site, C$_{Ga}$, has one electron more than gallium and is a donor, taken here as singly positive. Self-compensation means that the carbon donors supply the electrons which the carbon acceptors capture.

The Fermi level $E_F$ is measured from the valence-band edge, $k$ is Boltzmann's constant, and the electron charge is one in the algebra. The chemical potentials $\mu_{Ga}$, $\mu_N$ and $\mu_C$ are measured from gallium metal, half a nitrogen molecule and diamond. Equilibrium with GaN requires

$$\mu_{Ga}+\mu_N=H,\qquad \mu_{Ga}=\lambda H,\qquad \mu_N=(1-\lambda)H,$$

where $H<0$ is the formation enthalpy. Thus, with thermal free energies left out, $\lambda=0$ is the Ga-rich limit and $\lambda=1$ the N-rich limit.

Defects are dilute. Carbon is assumed to reach equilibrium between sites and charge states at the growth temperature, with its total density $C$ fixed by the supply. On cooling the sites freeze, while electrons still redistribute. The density of other ionized donors is $D$.

## Formation energies and what decides the site

Making C$_N$ takes a carbon atom from its reservoir and returns a nitrogen atom; making C$_{Ga}$ returns a gallium atom. A negative defect also takes an electron from the Fermi level, and a positive one gives an electron back. Hence

$$E_0=e_N-\mu_C+\mu_N,$$
$$E_-=E_0+\alpha-E_F,$$
$$E_+=e_{Ga}-\mu_C+\mu_{Ga}+E_F.$$

Here $E_0$ and $E_-$ belong to C$_N$, and $E_+$ to C$_{Ga}$. The constants $e_N$ and $e_{Ga}$ are the energies at zero chemical potentials, the second also at $E_F=0$.

Define the site preference

$$\delta=e_{Ga}-e_N+\mu_{Ga}-\mu_N
=e_{Ga}-e_N+(2\lambda-1)H.$$

Then $E_+=E_0+\delta+E_F$, and the difference between the two ionized states is

$$E_+-E_-=\delta-\alpha+2E_F=2(E_F-E_x),\qquad
E_x=\frac{\alpha-\delta}{2}.$$

Below $E_x$ the donor is cheaper than the ionized acceptor; above it the acceptor is cheaper. The carbon potential cancels because both defects consume one carbon atom. A richer carbon supply raises both populations without moving the crossing. Going from Ga-rich to N-rich lowers $\delta$ by $2|H|$ and raises $E_x$ by $|H|$.

The crossing alone does not show that self-compensation is strong, because C$_N$ may be neutral there. The deciding quantity is the energy of

$$2\,\mathrm{C}_N^0\longrightarrow \mathrm{C}_N^-+\mathrm{C}_{Ga}^+,$$

with host atoms exchanged with their reservoirs:

$$R=E_-+E_+-2E_0=(\alpha-E_F)+(\delta+E_F)=\alpha+\delta.$$

Both $E_F$ and $\mu_C$ have disappeared. Since $E_x-\alpha=-(\alpha+\delta)/2=-R/2$, a negative $R$ puts the crossing above the acceptor level, where C$_N$ is ionized. A positive $R$ puts it below, where neutral C$_N$ is the cheapest state.

## From energies to densities

Let a defect of energy $E$ and internal degeneracy $g_i$ occupy $N$ of $M$ sites. The number of arrangements is $W=g_i^N M!/[N!(M-N)!]$. Stirling's formula gives

$$\frac{d\ln W}{dN}=\ln g_i+\ln\frac{M-N}{N}\simeq\ln\frac{g_iM}{N},$$

the last step holding for $N\ll M$. Minimizing $NE-kT\ln W$ therefore gives $N=g_iM e^{-E/kT}$. The two sublattices have equally many sites. Neutral C$_N$ has an unpaired spin, and its degeneracy is taken as $g=2$, counting spin only; the two ions have degeneracy one. With $N_0$, $N_-$ and $N_+$ for the three densities, the site density cancels in the ratio

$$\frac{N_+N_-}{N_0^2}=K,\qquad K=\frac{e^{-R/kT}}{g^2}.$$

This was tested by summing over all arrangements of 4000 carbon atoms on $10^9$ sites per sublattice at 1300 K, for $R=0.6$, 0 and $-0.6$ eV and for 0 or 600 outside donors. The mean number of C$_{Ga}$ differed from the mass-action result by at most 0.234 atom.

Neglect free carriers for the moment. Neutrality is $N_++D=N_-$. Let $m=N_++N_-$ be the ionized carbon, so that

$$N_+=\frac{m-D}{2},\qquad N_-=\frac{m+D}{2},\qquad N_0=C-m.$$

Mass action becomes

$$m^2-D^2=4K(C-m)^2,$$

or, after expanding the square,

$$(4K-1)m^2-8KCm+4KC^2+D^2=0.$$

One quarter of the discriminant is

$$16K^2C^2-(4K-1)(4KC^2+D^2)=4K(C^2-D^2)+D^2.$$

For $D<C$, the root with $m\le C$, written so that it stays regular at $4K=1$, is

$$m=\frac{4KC^2+D^2}{4KC+\sqrt{4K(C^2-D^2)+D^2}}.$$

**Carbon alone.** For $D=0$, the square root of the mass-action equation gives $m=2\sqrt K(C-m)$, and so

$$N_+=N_-=\frac{\sqrt K}{1+2\sqrt K}\,C.$$

For $R\ll-kT$ this tends to $C/2$: half the carbon sits on each site. For $R\gg kT$ it tends to $\sqrt K\,C=(C/2)e^{-R/2kT}$. In both cases $N_+=N_-$ requires $E_+=E_-$, so the Fermi level at growth sits at $E_x$, whatever $C$ is, as long as free holes remain few beside C$_{Ga}$; for positive $R$ this takes a high carbon density. Pinning at the crossing is therefore compatible with almost all carbon being neutral C$_N$; it is not by itself evidence of strong self-compensation.

**Outside donors.** Differentiating the equation for $m$ with respect to $D$ gives

$$2m\frac{dm}{dD}-2D=-8K(C-m)\frac{dm}{dD}.$$

At $D=0$ this requires $dm/dD=0$, and hence $dN_+/dD=-1/2$. The first outside donors each remove half a C$_{Ga}$, for any $K$. When $N_+$ is small beside both $D$ and $C-D$, $N_-\simeq D$ and $N_0\simeq C-D$, so $N_+\simeq K(C-D)^2/D$. The two conditions read $\sqrt K(C-D)\ll D$ and $K(C-D)\ll D$. For small $K$ the first is the stricter; for large $K$ the second is, and it holds only when $D$ is very close to $C$. The suppression then contains $e^{-R/kT}$ instead of $e^{-R/2kT}$.

**Free carriers.** Full neutrality is $N_++D+p=N_-+n$, with hole and electron densities $p$ and $n$ at growth. The equation for $N_+$ keeps its form with $D$ replaced by $D+p-n$. Holes consequently suppress C$_{Ga}$ just as outside donors do.

## Why the process feeds back

An acceptor added to a crystal with few donors lowers $E_F$. That makes C$_{Ga}^+$ cheaper and C$_N^-$ dearer, each by the amount of the shift. More carbon then enters as donors, which supply electrons and oppose the fall of $E_F$.

The strength of this response is seen by holding $E_F$ fixed, in the N-rich limit at 1300 K with the parameters given below. The ratio C$_{Ga}$/C$_N$ is about 1500 at $E_F=0.6$ eV, 0.88 at 1.2 eV and $2\times10^{-5}$ at 1.8 eV. Neutrality selects a value near the middle one.

In donor-doped material the feedback has nothing to work on. Electrons from the other donors keep $E_F$ high, C$_N^-$ is cheap and C$_{Ga}^+$ is expensive. Carbon then compensates the intended donors, not itself.

## A carbon-doped buffer

The example represents the buffer of a GaN power transistor, with $C=10^{19}$ cm$^{-3}$, $D=2\times10^{16}$ cm$^{-3}$ and growth at 1300 K, where $kT=0.112$ eV. The energies are round model parameters: $\alpha=0.9$, $H=-1.2$, $e_N=3.2$ and $e_{Ga}=2.9$ eV. The gap is 2.8 eV at growth and 3.4 eV in use; the electron and hole masses are 0.2 and 1.5 free-electron masses. Therefore

$$R=0.9-0.3-1.2(2\lambda-1)=1.8-2.4\lambda\ \text{eV},$$

which changes sign at $\lambda=0.75$. With $C$, $D$ and temperature held fixed, the full neutrality equation gives:

| $\lambda$ | $R$ (eV) | growth $E_F$ (eV) | C$_{Ga}$ (cm$^{-3}$) | net acceptors (cm$^{-3}$) |
|---|---:|---:|---:|---:|
| 0 | 1.8 | 0.70 | $2.8\times10^{12}$ | $1.0\times10^{19}$ |
| 0.5 | 0.6 | 0.71 | $1.1\times10^{17}$ | $9.8\times10^{18}$ |
| 0.75 | 0 | 0.90 | $2.4\times10^{18}$ | $5.1\times10^{18}$ |
| 1 | −0.6 | 1.20 | $4.7\times10^{18}$ | $6.5\times10^{17}$ |

At the N-rich limit, $K=e^{0.6/0.112}/4\simeq53$ and $\sqrt K\simeq7.3$. Carbon alone would give $N_+=7.3C/15.6\simeq0.47C$, close to the full result. The crossing is at $(0.9+1.5)/2=1.2$ eV, where the Fermi level settles.

At $\lambda=0.5$ the crossing is at 0.60 eV, but the Fermi level is at 0.71 eV. The reason is the hole density, $7.2\times10^{17}$ cm$^{-3}$, which exceeds that of C$_{Ga}$. Neglecting carriers would give $3.1\times10^{17}$ cm$^{-3}$ of C$_{Ga}$, nearly three times the full value. In the Ga-rich limit the departure is larger: the crossing is at the valence-band edge, while holes set $E_F$ near 0.70 eV.

At $R=0$ the C$_{Ga}$ fraction is still about one quarter. This is the effect of counting: $\sqrt K=1/g=1/2$ gives $N_+=C/4$ for carbon alone. The sign change of $R$ marks a gradual passage, not a sharp transition.

For contrast, take an N-rich silicon-doped layer with $10^{17}$ cm$^{-3}$ carbon and $10^{18}$ cm$^{-3}$ donors. At growth $E_F=2.45$ eV, and the C$_{Ga}$ fraction is $2\times10^{-10}$. The electron density is $9\times10^{17}$ cm$^{-3}$: each carbon atom has removed one electron. N-rich growth is thus insufficient for self-compensation when other donors outnumber carbon.

## What remains after cooling

Let $N_N=N_0+N_-$ be the C$_N$ density frozen in at growth. If free carriers are negligible in use, the fraction of C$_N$ that must be negative is

$$\theta=\frac{N_++D}{N_N}.$$

For $0<\theta<1$, the occupation of the acceptor level requires

$$\theta=\frac{1}{1+g e^{(\alpha-E_F)/kT}}.$$

Inverting gives $g e^{(\alpha-E_F)/kT}=(1-\theta)/\theta$, and therefore

$$E_F=\alpha+kT\ln\frac{g\theta}{1-\theta}.$$

In the N-rich buffer $\theta=0.88$. At 300 K the logarithmic term is 0.07 eV and $E_F=0.97$ eV. The hole density in the valence band is only about $2\times10^3$ cm$^{-3}$; at 425 K it is about $10^8$ cm$^{-3}$. These are band densities at equilibrium. They do not give the leakage of a biased buffer, which may run through dislocations or defect states.

For device charge, the important density is that of net acceptors,

$$N_A^{net}=N_N-N_+-D.$$

It is the number of acceptors still able to capture an electron once all donors have been paid, and so the largest net negative charge density that the fixed ions, carbon and other donors together, can reach. Using growth neutrality,

$$N_A^{net}=N_0+(N_--N_+-D)=N_0+p-n.$$

Self-compensation lowers it from $1.0\times10^{19}$ cm$^{-3}$ in the Ga-rich limit to $6.5\times10^{17}$ cm$^{-3}$ in the N-rich limit, about fifteenfold at the same total carbon. A chemical carbon profile therefore does not determine the buffer charge. Both buffers have their Fermi level within 0.15 eV of the acceptor level at 300 K, so that level does not reveal the loss directly either.

## Comparison with real growth

The carbon density, growth temperature and deep acceptor level lie in the usual range for carbon-doped GaN buffers. The site energies are less certain, and $R$ shifts one for one with $e_{Ga}$. Shifts of −0.3 and +0.3 eV change the N-rich C$_{Ga}$ fraction from 0.47 to 0.49 and 0.39. A shift of +0.6 eV would bring $R$ to zero even at the N-rich limit. If orbital states of the bound hole raise $g$ to 4 or 6 at growth, the N-rich net acceptors become 1.2 or $1.7\times10^{18}$ cm$^{-3}$, the fifteenfold loss becomes eight- or sixfold, and the C$_{Ga}$ fraction at $R=0$ falls to 0.16 or 0.12. The model also keeps $\alpha$ and $e_{Ga}$ fixed relative to the valence-band edge although the gap shrinks by 0.6 eV at growth. If that edge rises by 0.3 eV relative to the defect levels, $R$ is unchanged but holes are more numerous: C$_{Ga}$ at $\lambda=0.5$ falls to $2\times10^{16}$ cm$^{-3}$, and the net acceptors at $\lambda=0.75$ and 1 rise by about 20%. The model also implies a carbon potential 1.9 eV above diamond in the N-rich buffer: the carbon is supersaturated, held by growth kinetics. Site equilibrium can then be at best partial equilibrium, and a surface that buries carbon before it changes site breaks it. The model cannot size that error.

The largest calculated uncertainty is the nitrogen potential. At 1300 K gas entropy matters, and so does the vibration of lattice nitrogen. Let $f_N$ and $f_{Ga}$ be the vibrational free energies per lattice atom. A crystal with C$_{Ga}$ has one more nitrogen and one fewer gallium than a crystal with C$_N$, which adds $f_N-f_{Ga}$ to $\delta$. Equilibrium with warm GaN gives $\mu_{Ga}=H+f_N+f_{Ga}-\mu_N$. The thermal and reservoir terms together are

$$f_N-f_{Ga}+\mu_{Ga}-\mu_N=H-2(\mu_N-f_N).$$

The static expression is $H-2\mu_N$, so $\mu_N-f_N$ takes the place of $\mu_N$, and the effective composition is $\lambda=1+(\mu_N-f_N)/|H|$. Differences in carbon's own vibrations are left out. An oscillator energy of 0.08 eV gives $-0.23$ eV for the thermal part of $f_N$, which is the value used below. Zero-point energies are left out; those of lattice nitrogen and of the nitrogen molecule together would lower $\lambda$ by about 0.04.

For nitrogen gas at 200 Torr, $\mu_N=-1.46$ eV and $\lambda=-0.03$; the C$_{Ga}$ fraction is about $10^{-7}$. This point lies outside the stability range of GaN, so it describes a crystal that would decompose if given time. At the Ga-rich edge $\mu_{Ga}$ equals the thermal free energy of liquid gallium, about $-0.94$ eV per atom at 1300 K, and the equilibrium condition gives $\lambda=(f_{Ga}-\mu_{Ga})/|H|$. With $f_{Ga}$ between $-0.5$ and $-0.65$ eV the edge moves to an effective $\lambda$ of roughly 0.3, where the C$_{Ga}$ fraction is still below $10^{-3}$. For undecomposed ammonia and hydrogen at 100 Torr each, $\mu_N=-0.27$ eV and $\lambda=0.97$; the fraction is 0.45. With the zero-point shift of $\lambda$ it is 0.43, and the net acceptors are $1.4\times10^{18}$ cm$^{-3}$, about twice the value at $\lambda=1$. The ammonia value supposes that the surface equilibrates with intact ammonia and is a metastable upper estimate at these pressures. How far the ammonia has reacted toward nitrogen gas can thus decide between negligible and nearly complete self-compensation.

## Other corrections

Opposite ions attract. Point charges 1.95 angstrom apart in a medium of permittivity 10 bind by 0.74 eV. In the N-rich buffer this gives about $1\times10^{18}$ cm$^{-3}$ neutral pairs and lowers the net acceptors from 6.5 to $5.3\times10^{17}$ cm$^{-3}$. A point-charge energy is crude for two directly bonded carbon atoms, and the result is exponential in it: a binding of 1.1 eV would give $3.5\times10^{18}$ cm$^{-3}$ pairs and $2\times10^{17}$ cm$^{-3}$ net acceptors. Screening by the other ions lowers $R$ by about 0.06 eV. Both favour self-compensation. If the sites freeze at 1100 K instead of 1300 K, the N-rich C$_{Ga}$ fraction rises from 0.47 to 0.48.

In the Ga-rich limit, C$_N$ can also trap a second hole. With a level at 0.3 eV and degeneracy three, 3% of the carbon is positive C$_N$ at growth. That is not small beside the hole density and modifies the charge balance there; in the N-rich limit the fraction is $3\times10^{-5}$. Suppose that nitrogen vacancies cost 1.0 eV when singly positive and 0 eV when triply positive, in the Ga-rich limit with $E_F=0$. Their charge is then near $10^{16}$ cm$^{-3}$ in the Ga-rich limit and negligible in the N-rich limit. Lowering both energies by 0.3 eV raises the Ga-rich value more than tenfold, so that value is uncertain. Carbon interstitials, hydrogen complexes and gallium vacancies are omitted.

## What to do about it

If a buffer needs many net acceptors per carbon atom, the model favours a lower nitrogen potential at the growing surface. Moving from $\lambda=1$ to 0.75 raises them from 0.65 to $5.1\times10^{18}$ cm$^{-3}$ at fixed carbon, temperature and background donors. In a reactor, a change of ammonia flow, pressure or temperature also changes carbon incorporation, so total carbon must be measured again. The gain presumes site equilibrium and a morphology that survives the change.

Adding more carbon under strongly N-rich conditions is inefficient. For carbon alone, without carriers, the net acceptors are $C/(1+2\sqrt K)$, or about 6% of each added atom here. Small changes in background donors matter little in this regime: since $dm/dD=0$ at $D=0$, the net acceptors $C-m$ do not change to first order. This protection ends as $D$ approaches $C$, where $m$ approaches $C$ and the net acceptors vanish.

For an n-type drift layer the aim is the reverse: keep carbon well below the intended donor density. There the model gives no useful relief from C$_{Ga}$, and each carbon atom should be budgeted as one lost electron. For a buffer, total carbon should be combined with an electrical measurement of net acceptor charge, because the same carbon density can correspond to very different compensation. The numerical output lists the values behind these comparisons.

## Values computed for the example and the checks

```
Gap: growth 2.8 eV, room 3.4 eV; H = -1.2 eV
e_N = 3.2 eV, e_Ga = 2.9 eV, alpha = 0.9 eV, g = 2
Masses: electron 0.2, hole 1.5 m_e; permittivity 10
Sites per sublattice = 4.373e+22 cm^-3
Carbon = 1.0e+19, other donors = 2.0e+16 cm^-3
Growth T = 1300 K, kT = 0.1120 eV
Intrinsic density at growth = 3.43e+14 cm^-3
R = 0 at lambda = 0.750
Largest counting-test error = 0.234 atom of 4000
lambda 0.00: R = +1.80 eV, E_x = 0.00 eV
  growth E_F = 0.704 eV, p = 7.78e+17 cm^-3
  C_N = 1.000e+19, C_Ga = 2.791e+12 cm^-3
  theta = 0.0020, E_F(300 K) = 0.757 eV
  net acceptors = 9.980e+18 cm^-3
lambda 0.50: R = +0.60 eV, E_x = 0.60 eV
  growth E_F = 0.713 eV, p = 7.17e+17 cm^-3
  C_N = 9.887e+18, C_Ga = 1.134e+17 cm^-3
  theta = 0.0135, E_F(300 K) = 0.807 eV
  net acceptors = 9.753e+18 cm^-3
lambda 0.75: R = +0.00 eV, E_x = 0.90 eV
  growth E_F = 0.903 eV, p = 1.31e+17 cm^-3
  C_N = 7.575e+18, C_Ga = 2.425e+18 cm^-3
  theta = 0.3228, E_F(300 K) = 0.899 eV
  net acceptors = 5.130e+18 cm^-3
lambda 1.00: R = -0.60 eV, E_x = 1.20 eV
  growth E_F = 1.200 eV, p = 9.24e+15 cm^-3
  C_N = 5.336e+18, C_Ga = 4.664e+18 cm^-3
  theta = 0.8778, E_F(300 K) = 0.969 eV
  net acceptors = 6.521e+17 cm^-3
N-rich crossing energy (mu_C = 0) = 2.90 eV
N-rich implied mu_C above diamond = 1.88 eV
N-rich, E_F held 0.6 eV: C_Ga/C_N = 1.49e+03
N-rich, E_F held 1.2 eV: C_Ga/C_N = 8.79e-01
N-rich, E_F held 1.8 eV: C_Ga/C_N = 2.23e-05
Midpoint C_Ga without carriers = 3.12e+17 cm^-3
Si-doped N-rich layer: carbon 1e17, donors 1e18 cm^-3
  growth E_F = 2.451 eV, n = 9.00e+17 cm^-3
  C_Ga/carbon = 2.0e-10
N-rich at 300 K: E_F = 0.969 eV, p = 2.4e+03 cm^-3
N-rich at 425 K: E_F = 0.998 eV, p = 1.2e+08 cm^-3
e_Ga shift -0.3 eV: C_Ga/carbon = 0.490
e_Ga shift +0.3 eV: C_Ga/carbon = 0.393
Site freeze at 1100 K: C_Ga/carbon = 0.479
C_N(+)/carbon at lambda 0 = 2.9e-02
C_N(+)/carbon at lambda 1 = 3.1e-05
Pair binding, point charges at 1.95 angstrom = 0.74 eV
  pairs = 9.55e+17, unpaired C_Ga = 3.77e+18 cm^-3
  net acceptors with pairs = 5.29e+17 cm^-3
Ionic screening: length 2.57 nm, R lowered 0.056 eV
N-vacancy charge at lambda 0 = 1.2e+16 cm^-3
N-vacancy charge at lambda 1 = 2.9e+09 cm^-3
Thermal free energy of lattice N = -0.23 eV
N2, 200 Torr: mu_N = -1.46 eV, effective lambda = -0.03
  C_Ga/carbon = 1.5e-07
NH3+H2, 100 Torr each: mu_N = -0.27 eV, effective lambda = 0.97
  C_Ga/carbon = 4.5e-01
```
